# Thermal-to-shot-noise crossover of an elastic diffusive wire

## Problem

A metal wire of conductance $G$ joins two large contacts at temperature $T$, with a voltage $V\ge 0$ between them. The wire is diffusive: its length is much greater than the mean free path but much smaller than the localization length. Electrons cross it without exchanging energy with phonons or with one another.

Let $S$ be the one-sided zero-frequency current noise, that is, the mean-square current fluctuation per hertz of positive frequency. For a coherent conductor with spin-degenerate transmission eigenvalues $T_n$, the scattering formula is

$$
S=\frac{4e^2}{h}\sum_n\int dE\,\Big\{T_n\big[f_L(1-f_L)+f_R(1-f_R)\big]+T_n(1-T_n)(f_L-f_R)^2\Big\}. \tag{1}
$$

Here $e>0$, the sum runs over channels of one spin, and $f_L$, $f_R$ are Fermi functions with chemical potentials $\mu_L-\mu_R=eV$.

(a) Estimate by scaling how $S$ depends on $V$ and where thermal noise gives way to shot noise.

(b) Starting from (1), find $S(V,T)$ for the wire and show that it gives $4kTG$ at $V=0$.

(c) Compare the two for a copper-like line of 50 nm × 50 nm × 1 µm at 1 K, with resistivity 3 µΩ cm.

## First estimate by scaling

Noise requires states that are neither surely full nor surely empty. The occupation of a state fluctuates with variance $f(1-f)$, so it is reasonable to try

$$
S\sim 4G\int dE\,f(1-f),
$$

with $f$ taken at a representative point of the wire. The prefactor is fixed by equilibrium: there $\int f(1-f)\,dE=kT$, and the estimate returns the Johnson noise $4kTG$.

At large bias, take the midpoint as representative. States there are fed equally by both contacts. In an energy window of width $eV$ the left contact is full and the right one empty, so $f=\tfrac12$ in that window. Then $f(1-f)=\tfrac14$ and $S\sim 4G\cdot eV/4=eGV$. Keeping the larger of the two contributions gives

$$
\frac{S_{\rm est}}{4kTG}=\max\!\left(1,\frac{x}{4}\right),\qquad x=\frac{eV}{kT}. \tag{2}
$$

The estimate places the crossover at $eV\approx4kT$. It cannot give the shape near that point, and its high-bias slope depends on the choice of the midpoint.

## Solution

### The energy integrals

Assume first that the sums $\sum_nT_n$ and $\sum_nT_n^2$, which are all that (1) contains, are constant over the energies that matter, a few times the larger of $kT$ and $eV$. The current is then

$$
I=\frac{2e}{h}\sum_nT_n\int(f_L-f_R)\,dE=\frac{2e^2}{h}V\sum_nT_n,
$$

because two Fermi functions displaced by $eV$ enclose an area $eV$. Hence $G=(2e^2/h)\sum_nT_n$.

For either contact, differentiating the Fermi function gives $f(1-f)=-kT\,\partial f/\partial E$. Since $f$ falls from 1 to 0,

$$
\int f(1-f)\,dE=kT. \tag{3}
$$

For the other integral, define $A=f_L(1-f_R)$ and $B=f_R(1-f_L)$. Their difference is $A-B=f_L-f_R$. Since $f/(1-f)=e^{-(E-\mu)/kT}$, their ratio is $A/B=e^{x}$. Therefore

$$
A+B=(A-B)\frac{e^x+1}{e^x-1}=(f_L-f_R)\coth\frac{x}{2}.
$$

Expanding the products also shows that

$$
(f_L-f_R)^2=(A+B)-f_L(1-f_L)-f_R(1-f_R).
$$

Integrating, and using (3) for each contact,

$$
\int(f_L-f_R)^2dE=eV\coth\frac{eV}{2kT}-2kT. \tag{4}
$$

Define the Fano factor $F=\sum_nT_n(1-T_n)/\sum_nT_n$. Because $(4e^2/h)\sum_nT_n=2G$, equations (1), (3) and (4) give

$$
\begin{aligned}
S&=2G\left[2kT+F\left(eV\coth\frac{eV}{2kT}-2kT\right)\right]\\
&=4kTG(1-F)+2FG\,eV\coth\frac{eV}{2kT}. \tag{5}
\end{aligned}
$$

### Zero bias

At $V=0$ the two Fermi functions coincide and the second term of (1) vanishes at every energy. The first term can be evaluated even when the transmission depends on energy:

$$
S(0)=\frac{4e^2}{h}\int\sum_nT_n(E)\,2f(1-f)\,dE
=4kT\,\frac{2e^2}{h}\int\sum_nT_n(E)\left(-\frac{\partial f}{\partial E}\right)dE .
$$

For small $V$, $f_L-f_R\simeq eV(-\partial f/\partial E)$. The last factor is therefore the linear conductance at temperature $T$, and

$$
S(0)=4kTG. \tag{6}
$$

This is an identity within (1), whatever the transmission eigenvalues. In (5) it appears as a cancellation: $eV\coth(eV/2kT)\to2kT$, so the terms $-4kTGF$ and $+4kTGF$ sum to zero. Zero-bias noise thus measures only the product $GT$ and carries no information about $F$.

### The Fano factor of the wire

The remaining task is to find $F$. Let $t$ be the $N\times N$ matrix that transmits waves from left to right, and $r'$ the matrix that reflects waves arriving from the right. Write $A=tt^\dagger$ from here on, and define $M_1=\mathrm{Tr}\,A=\sum_nT_n$ and $M_2=\mathrm{Tr}\,A^2=\sum_nT_n^2$. Unitarity gives $r'r'^\dagger=1-A$.

Lengthen the wire by a thin slice at its right end. The slice reflects waves coming from the wire with a small matrix $\rho$ and transmits them with $\tau$, where $\tau^\dagger\tau=1-\rho^\dagger\rho$. For an incident amplitude $a$, the right-moving amplitude $b$ between wire and slice obeys $b=ta+r'\rho b$. The new transmission matrix is

$$
t_{\rm new}=\tau(1-r'\rho)^{-1}t .
$$

Hence $\mathrm{Tr}\,t_{\rm new}^\dagger t_{\rm new}=\mathrm{Tr}\,AY$, and the new second moment is $\mathrm{Tr}\,AYAY$, with

$$
Y=(1-\rho^\dagger r'^\dagger)^{-1}(1-\rho^\dagger\rho)(1-r'\rho)^{-1}=1+Y_1+Y_2+\dots
$$

Collecting powers of $\rho$,

$$
Y_1=r'\rho+\rho^\dagger r'^\dagger,\qquad
Y_2=(r'\rho)^2+(\rho^\dagger r'^\dagger)^2+\rho^\dagger r'^\dagger r'\rho-\rho^\dagger\rho .
$$

Model the slice as an isotropic random reflector: each incoming channel is reflected with total probability $\delta s$, spread evenly over the $N$ outgoing channels. With broken time-reversal symmetry,

$$
\langle\rho_{ij}\rho^*_{kl}\rangle=\delta_{ik}\delta_{jl}\frac{\delta s}{N},\qquad \langle\rho_{ij}\rangle=\langle\rho_{ij}\rho_{kl}\rangle=0 .
$$

For any fixed matrix $B$ this implies $\langle\rho^\dagger B\rho\rangle=\langle\rho B\rho^\dagger\rangle=(\delta s/N)\,\mathrm{Tr}B$ times the unit matrix. Consequently

$$
\langle Y_2\rangle=\frac{\delta s}{N}\left[\mathrm{Tr}\,r'^\dagger r'-N\right]=-\frac{\delta s}{N}M_1 ,
$$

since $\mathrm{Tr}\,r'^\dagger r'=N-M_1$. The first moment changes by $\mathrm{Tr}\,A\langle Y_2\rangle=-\delta s\,M_1^2/N$.

The second moment changes by $2\,\mathrm{Tr}\,A^2\langle Y_2\rangle+\langle\mathrm{Tr}\,AY_1AY_1\rangle$. The first part is $-2\delta s\,M_1M_2/N$. In the second part, two equal terms survive the average:

$$
2\big\langle\mathrm{Tr}\,Ar'\rho A\rho^\dagger r'^\dagger\big\rangle
=\frac{2\delta s}{N}M_1\mathrm{Tr}\,A(1-A)=\frac{2\delta s}{N}M_1(M_1-M_2).
$$

Now average over wires as well. When $\sum_nT_n\gg1$, averages of products may be replaced at leading order by products of averages. With $m_k=\langle M_k\rangle/N$,

$$
\frac{dm_1}{ds}=-m_1^2,\qquad \frac{dm_2}{ds}=2m_1^2-4m_1m_2. \tag{7}
$$

A wire of zero length transmits perfectly, so $m_1=m_2=1$ at $s=0$. Let $u=1+s$. The first equation gives $m_1=1/u$. Multiplying the second by $u^4$ gives

$$
\frac{d}{du}(u^4m_2)=2u^2,\qquad m_2=\frac{2}{3u}+\frac{1}{3u^4},
$$

where the integration constant follows from $m_2(u=1)=1$. Therefore

$$
F=1-\frac{m_2}{m_1}=\frac13\left(1-\frac1{u^3}\right)\longrightarrow\frac13\qquad(u\gg1). \tag{8}
$$

A short wire with $u\to1$ reflects nothing and has no partition noise. In the diffusive limit the mean transmission is small, yet $F$ is not close to 1: the ratio $m_2/m_1=2/3$ shows that well-transmitting channels carry much of the current.

If time-reversal symmetry holds, $\rho$ is symmetric and its average contains an additional pairing of indices. That pairing replaces a product of two traces by a single trace, so its relative effect is of order $1/\sum_nT_n$. The leading value $1/3$ is unchanged.

### The crossover and its limits

Putting $F=1/3$ into (5),

$$
S=\frac{2G}{3}\left[4kT+eV\coth\frac{eV}{2kT}\right],\qquad
\frac{S}{4kTG}=\frac{4+x\coth(x/2)}6 . \tag{9}
$$

At zero bias, $x\coth(x/2)\to2$ and the ratio is $6/6=1$, in agreement with (6). For small $x$, $x\coth(x/2)\simeq2+x^2/6$, so the ratio starts as $1+x^2/36$. For large $x$ it approaches $(4+x)/6$.

The large-bias line reaches the Johnson level at $x=2$. The shot-noise term alone, $2eI/3$, equals $4kTG$ at $x=6$. These voltages mark the beginning and the later part of a broad crossover.

## Comparison

### Why the estimate differs

With purely elastic diffusion, the occupation at fractional position $z$ is $f=(1-z)f_L+zf_R$. Then

$$
f(1-f)=(1-z)f_L(1-f_L)+zf_R(1-f_R)+z(1-z)(f_L-f_R)^2 .
$$

Applying the trial noise expression along the whole wire, $S=4G\int_0^1dz\int dE\,f(1-f)$, and using $\int_0^1z(1-z)dz=1/6$, gives

$$
S=4G\left[kT+\frac16\left(eV\coth\frac{eV}{2kT}-2kT\right)\right],
$$

which is (9). The scaling idea was therefore sound for a diffusive wire (for a ballistic one the same expression would wrongly give shot noise), but the midpoint was too noisy a representative: its factor $1/4$ should be the wire average $1/6$. At asymptotically large bias the estimate is too high by a factor $3/2$. Near the crossover it is too low, because it discards the smaller contribution. With $\coth(x/2)\simeq1$, the two curves meet where $x/4=(4+x)/6$, or $x=8$.

### Numbers for the line

The resistance is

$$
R=\frac{(3.0\times10^{-8}\ \Omega\,\mathrm m)(10^{-6}\ \mathrm m)}{2.5\times10^{-15}\ \mathrm m^2}=12.0\ \Omega .
$$

Thus $G=83.3$ mS and, at 1 K, $4kTG=4.60\times10^{-24}$ A²/Hz. At 0.2 mV, $x=2.32$ and $x\coth(x/2)=2.83$, so the ratio is $(4+2.83)/6=1.14$. Other voltages follow in the same way, with $T$ and $G$ fixed.

| $V$ (mV) | $x$ | $S$ ($10^{-24}$ A²/Hz) | $S/4kTG$ | Estimate (2) |
|---:|---:|---:|---:|---:|
| 0 | 0 | 4.60 | 1.00 | 1.00 |
| 0.1 | 1.16 | 4.77 | 1.04 | 1.00 |
| 0.2 | 2.32 | 5.24 | 1.14 | 1.00 |
| 0.3 | 3.48 | 5.91 | 1.28 | 1.00 |
| 0.5 | 5.80 | 7.55 | 1.64 | 1.45 |

The estimate is 22% below the solution at 0.3 mV and 12% below it at 0.5 mV. The values $x=2$ and $x=6$ correspond to 0.17 and 0.52 mV. At 0.5 mV, $2eI/3=4.45\times10^{-24}$ A²/Hz. Adding this to the full Johnson noise would give 9.05 in the table's units, 20% too much: at large bias only two thirds of the Johnson term remains beside the shot noise.

A free-electron model with density $8.5\times10^{22}$ cm⁻³ gives a mean free path of 22 nm and $N=k_F^2\times(\text{area})/4\pi\approx3.7\times10^4$. The 12.0 Ω of the line corresponds to $s\approx34$, so $u=N/\sum_nT_n\approx35$. Even between ideal reservoirs the ballistic contact lowers the two-terminal conductance that enters (5) to about 81 mS, 3% below the 83.3 mS of the line alone used in the table; the ratios $S/4kTG$ are unaffected. The correction $u^{-3}$ in (8) is about $2.3\times10^{-5}$. That power is special to the isotropic-slice model: three-dimensional Boltzmann transport with isotropic impurity scattering gives a relative reduction of $F$ near $0.9\,u^{-2}$, about $7\times10^{-4}$ here, which is still negligible. Interference corrections are of relative order $1/\sum_nT_n\approx10^{-3}$. The wire is well inside the diffusive regime. The individual $T_n$ are not constant here, because they change over the Thouless energy $\hbar D/L^2\approx8$ µeV ($D$ the diffusivity, $L$ the length), far below $kT=86$ µeV. The sums $\sum_nT_n$ and $\sum_nT_n^2$, however, fluctuate only by amounts of order one out of about $10^3$.

### What a real line changes

The dimensions are roughly those of a narrow copper interconnect, and 3 µΩ cm is at the high end of the residual resistivity that wall and grain-boundary scattering would leave in such a line at 1 K, which is far from its temperature of use. At 300 K, a rough phonon resistivity of 1.7 µΩ cm implies a phonon-limited path of about 39 nm, much shorter than the line, so the elastic assumption fails. Even if (9) were applied there, 0.5 mV would raise the noise by only $10^{-5}$ of its Johnson value.

At 1 K and 0.5 mV, heating of the contacts can be estimated from above by assuming that electrons in the pads have a local temperature everywhere. Each contact receives half the Joule power. If electrons carry it through a pad resistance $R_p$, the Wiedemann–Franz law gives

$$
T_p^2=T^2+\frac{V^2}{L_0}\frac{R_p}{R},\qquad L_0=\frac{\pi^2k^2}{3e^2}.
$$

A rough spreading resistance $R_p\approx0.19\ \Omega$, for a hemispherical contact to pads 1 µm thick, taken to have the same resistivity as the line and cooled by phonons about 9 µm out, gives $T_p\approx1.08$ K and raises $S$ by about 3%. The value depends on the contact shape. A flat square wire end gives $R_p\approx0.28$–$0.30\ \Omega$ in the middle of the pad face and $0.38$–$0.40\ \Omega$ at its bottom edge, hence $T_p\approx1.11$–$1.16$ K and a rise of about 5 to 7%. These are diffusive formulas, and they are rough here because the mean free path is close to the contact size: the ballistic contact resistance $h/2e^2N\approx0.35\ \Omega$ is of the same order. For a given $R_p$ these are upper estimates. All but about 0.02 Ω of $R_p$ lies within 1 µm of the wire end, a region crossed in about 0.1 ns, while rough electron–electron times at this bias, estimated for the wire, are about 6 to 20 ns. That part acts as elastic series resistance of the conductor rather than as a heated reservoir. Counted at both ends, it lowers the conductance between the pads by about 3 to 6%; the table above uses $G$ of the line alone. If a local temperature existed from 1 µm outward, it would be only about 1.01 K there, which would raise $S$ by about 0.4% (0.6% for a cooling length of 30 µm). Electrons diffuse about 8 to 15 µm in 6 to 20 ns, comparable with or farther than the cooling length, so this figure indicates a size only. All of these numbers give the pads the resistivity of the line. A copper film 1 µm thick would usually be much cleaner at 1 K: at 0.3 µΩ cm the hemispherical formula gives $R_p\approx0.02\ \Omega$ and a rise of about 0.4%, but the mean free path of about 220 nm then exceeds the contact size, and the contact is ballistic rather than diffusive.

Electron–electron collisions need separate care. If they were strong enough to establish a local temperature $T_e(z)$, heat balance would give $T_e^2=T^2+z(1-z)V^2/L_0$ and $S=4kG\int_0^1T_e\,dz$. At 0.5 mV this is 0.8% below (9). The small difference does not mean that such collisions never matter. At small bias the hot-electron ratio is $1+x^2/4\pi^2$, below $1+x^2/36$. At large bias, $\int_0^1\sqrt{z(1-z)}\,dz=\pi/8$ gives a Fano factor $\sqrt3/4$, 30% above $1/3$. The two curves must cross. They do so at $x\approx6.9$, or 0.59 mV, and below that bias they differ by at most about 1.5%. A measurement at this bias would hardly distinguish the two regimes; one at much larger $x$ could, provided that contact heating and phonon cooling stayed small. For this line at 1 K phonon cooling does not stay small: with a rough electron–phonon coupling of $2\times10^9$ W m⁻³ K⁻⁵, and with the lattice held at 1 K, the hot-electron noise exceeds (9) by only about 8% near $x\approx20$ and falls below it near $x\approx47$; halving or doubling the coupling moves that crossing to about 62 or 34. Phonon emission also lowers the noise when electron–electron collisions are absent: with the same coupling it falls below (9) by less than 0.1% at 0.5 mV, about 0.7% at $x=20$ and about 4.5% at $x=46$. The two regimes, both with phonons, differ by about 9% at $x=20$–30 and 5% at $x=46$. The lattice cannot in fact stay at 1 K, because the boundary of the wire passes heat only in proportion to the warming of the lattice: with electrons at 10 K, the flows balance at a lattice temperature of about 8 to 10 K in the two cases below. With the boundary at its phonon radiation limit (Debye model, longitudinal and transverse sound speeds 5970 and 3760 m/s for SiO₂, 8970 and 5330 m/s for silicon), and again comparing with the phonon-free (9), the peak excess is about 9% and the crossing near $x\approx56$ for SiO₂ on all four faces, and about 14% and $x\approx125$ for silicon on one face (134 with the speeds 8430 and 5840 m/s). A real boundary passes less heat and cools less.
